**Ionic dipole from oxygen-density mismatch at an SiO2/oxide interface**

The program tests the transfer law \(x=\operatorname{sign}(D)\max(|D|-t,0)/A\) and the potential step \(V=4\pi eZx\ell\). Here \(x\) is the net areal density of oxygen ions moved into SiO2, \(D\) the misfit drive less the chemical cost, \(t\) the defect-creation cost, \(A\) the total stiffness, \(Z\) the ionic charge number and \(\ell\) the sum of charge depth over permittivity. It asserts agreement with direct energy minimization, a nodal Poisson solution and a finite sum over point ions. It also asserts that free exchange among many planes removes the misfit-driven step, and that a sufficient interior defect cost restores it. A three-state thermal equation is compared with an explicit partition sum, and the ion-exclusion and screening-length formulas are compared with quadrature. For HfO2 on SiO2 with rough densities and chosen energy parameters, the output gives a transfer of \(2.1\times10^{13}\) cm⁻² and a step of 0.35 V. The separately varied corrections at zero chemical bias give steps from 0.19 to 0.52 V, while a chemical bias of 2.5 eV reverses the sign.

## Numerical verification

```python
"""
Result under test: oxygen-density misfit can drive an ionic interface dipole.
For D = 2*K*Delta-g and A = 4*K+2*B+4*pi*e^2*Z^2*ell,
    x = sign(D)*max(|D|-t,0)/A,    V = 4*pi*e*Z*x*ell.
S: SiO2; H: other oxide on the gate side; Delta: sigma_H-sigma_S.
x: net O(2-) ions per area moved H to S; V: potential of H minus S.
K: misfit stiffness; B: stiffness of each facing plane; Z: ion charge number.
g: chemical cost of transfer; t: defect creation cost per transferred ion.
F: cost per ion of changing an interior plane; ell: sum of depth/permittivity.
Energies are in eV, lengths in nm, potentials in V; e2 is Gaussian e^2.
The energy parameters are round model inputs, not computed material constants.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import gammaln

e2 = const.e / (4*np.pi*const.epsilon_0) * 1e9
kB = const.k / const.e
Z, K, B, t = 2.0, 0.4, 0.5, 0.4
depth_S, depth_H, spacing = 0.15, 0.15, 0.30
eps_S = 3.9
film_nm, anneal_K, F_inner = 3.0, 1000.0, 2.0


def oxygen_density(mass_density, molar_mass, oxygen_count):
    """Oxygen atoms per nm^3 from g/cm^3 and g/mol."""
    return oxygen_count * mass_density * const.N_A / molar_mass * 1e-21


def dielectric_length(eps_H, eps_silica=eps_S):
    return depth_S/eps_silica + depth_H/eps_H


def stiffness(ell, charge=Z):
    return 4*K + 2*B + 4*np.pi*e2*charge**2*ell


def transfer(delta, ell, g=0.0, creation=t, charge=Z):
    drive = 2*K*delta - g
    return np.sign(drive)*max(abs(drive)-creation, 0)/stiffness(ell, charge)


def voltage(x, ell, charge=Z):
    return 4*np.pi*e2*charge*x*ell


def poisson_unit_transfer(eps_H):
    """Potential step and field energy for x=1/nm^2, by nodal Poisson solve."""
    z = np.linspace(-0.30, 0.30, 121)
    h = z[1]-z[0]
    eps_face = np.where((z[:-1]+z[1:])/2 < 0, eps_S, eps_H)
    matrix = np.zeros((len(z), len(z)))
    for i, eps in enumerate(eps_face):
        matrix[i:i+2, i:i+2] += eps/h*np.array([[1, -1], [-1, 1]])
    charge = np.zeros(len(z))
    charge[np.argmin(abs(z+depth_S))] = -Z
    charge[np.argmin(abs(z-depth_H))] = Z
    phi = np.zeros(len(z))
    phi[1:] = np.linalg.solve(matrix[1:, 1:], 4*np.pi*e2*charge[1:])
    return phi[-1]-phi[0], 0.5*charge@phi


# Rough mass densities (g/cm^3), molar masses, oxygen counts, permittivities.
silica_n = oxygen_density(2.2, 60.083, 2)
sigma_S = silica_n**(2/3)
oxides = {
    "HfO2": (9.7, 210.488, 2, 20.0),
    "Al2O3": (3.6, 101.961, 3, 9.0),
    "Y2O3": (5.0, 225.809, 3, 12.0),
    "La2O3": (6.5, 325.807, 3, 25.0),
}
results = {}
for name, (rho, mass, count, eps) in oxides.items():
    sigma = oxygen_density(rho, mass, count)**(2/3)
    delta, ell = sigma-sigma_S, dielectric_length(eps)
    unit_step, unit_energy = poisson_unit_transfer(eps)
    assert np.isclose(unit_step, voltage(1, ell), rtol=1e-9)
    for g in (0.0, 2*K*delta, 2.5, -2.5):
        def energy(x):
            return (K*(delta-2*x)**2/2 + B*x**2 + g*x
                    + t*abs(x) + unit_energy*x**2)
        found = minimize_scalar(energy, bounds=(-3, 3), method="bounded",
                                options={"xatol": 1e-10}).x
        assert abs(found-transfer(delta, ell, g)) < 1e-5

    # A non-quadratic convex misfit cost must give the same direction.
    def other_energy(x):
        return K*(np.cosh(delta-2*x)-1) + (B+unit_energy)*x**2
    other_x = minimize_scalar(other_energy, bounds=(-3, 3), method="bounded",
                              options={"xatol": 1e-10}).x
    assert 0 < other_x/delta < 0.5
    x = transfer(delta, ell)
    results[name] = (sigma, delta, x, voltage(x, ell))

sigma_H, delta, x, V = results["HfO2"]
eps_H = oxides["HfO2"][3]
ell = dielectric_length(eps_H)
A, drive = stiffness(ell), 2*K*delta
assert x > 0 and Z*V < drive-t

# Direct potential sum over two finite square lattices of point ions in vacuum.
lattice = 0.5
coordinate = np.arange(-700, 701)*lattice
r2 = coordinate[:, None]**2 + coordinate[None, :]**2
gap, height = depth_S+depth_H, 4*lattice
point_step = 2*Z*e2*np.sum(1/np.sqrt(r2+(height-gap/2)**2)
                          - 1/np.sqrt(r2+(height+gap/2)**2))
sheet_step = 4*np.pi*e2*Z*gap/lattice**2
# The finite lateral size leaves an error of about height/half-width.
assert abs(point_step/sheet_step-1) < 0.01


def chain_parts(planes):
    """Planes run from deep S through the interface to deep H."""
    total = 2*planes
    lengths = np.r_[np.full(planes-1, spacing/eps_S), ell,
                    np.full(planes-1, spacing/eps_H)]
    misfit = np.zeros(total)
    misfit[planes-1], misfit[planes] = -1, 1
    silica = np.r_[np.ones(planes), np.zeros(planes)]
    return lengths, misfit, silica


def free_chain_step(planes, g=0.0):
    """All planes exchange ions with no creation threshold."""
    lengths, misfit, silica = chain_parts(planes)
    difference = np.zeros((2*planes, 2*planes-1))
    for j in range(2*planes-1):
        difference[j, j], difference[j+1, j] = 1, -1
    hessian = B*np.eye(2*planes) + K*np.outer(misfit, misfit)
    matrix = (difference.T@hessian@difference
              + np.diag(4*np.pi*e2*Z**2*lengths))
    crossed = np.linalg.solve(
        matrix, -difference.T@(K*delta*misfit+g*silica))
    return 4*np.pi*e2*Z*np.dot(lengths, crossed)


free_steps = {n: free_chain_step(n) for n in (1, 2, 3, 20)}
assert np.isclose(free_steps[1], voltage(transfer(delta, ell, creation=0), ell))
assert abs(free_steps[20]) < 1e-6
assert abs(free_chain_step(20, -0.5)-0.5/Z) < 1e-6


def threshold_chain(inner_cost, planes=3):
    """Minimize the chain with separate nonnegative gains and losses."""
    lengths, misfit, _ = chain_parts(planes)
    total = 2*planes
    costs = np.full(total, inner_cost)
    costs[planes-1:planes+1] = t/2
    weights = 4*np.pi*e2*Z**2*lengths

    def objective(parts):
        gain, loss = parts[:total], parts[total:]
        u = gain-loss
        crossed = np.cumsum(u)[:-1]
        mismatch = delta+misfit@u
        value = (B*u@u/2 + K*mismatch**2/2
                 + costs@(gain+loss) + weights@crossed**2/2)
        electric = np.r_[np.cumsum((weights*crossed)[::-1])[::-1], 0]
        slope = B*u + K*mismatch*misfit + electric
        return value, np.r_[slope+costs, -slope+costs]

    row = np.r_[np.ones(total), -np.ones(total)]
    answer = minimize(
        objective, np.zeros(2*total), jac=True, method="SLSQP",
        bounds=[(0, None)]*(2*total),
        constraints={"type": "eq", "fun": lambda p: row@p,
                     "jac": lambda p: row},
        options={"ftol": 1e-14, "maxiter": 1000})
    u = answer.x[:total]-answer.x[total:]
    step = 4*np.pi*e2*Z*np.dot(lengths, np.cumsum(u)[:-1])
    inner = np.delete(u, [planes-1, planes])
    return step, np.max(abs(inner))


F_critical = Z*V/2
held_step, held_inner = threshold_chain(1.3*F_critical)
yield_step, yield_inner = threshold_chain(0.7*F_critical)
assert abs(held_step-V) < 1e-3 and held_inner < 1e-4
assert yield_inner > 1e-3
assert 2*0.7*F_critical/Z-1e-3 < yield_step < V-0.005

# Self-consistent three-state gas: unmoved, forward, or backward at each site.
thermal = kB*anneal_K
site_density = min(sigma_S, sigma_H)


def thermal_balance(value):
    force = drive-A*value
    forward = np.exp((force-t)/thermal)
    backward = np.exp((-force-t)/thermal)
    return value-site_density*(forward-backward)/(1+forward+backward)


x_thermal = brentq(thermal_balance, 0, drive/A)
sites = 600
area = sites/site_density
forward, backward = np.meshgrid(np.arange(151), np.arange(151), indexing="ij")
net = (forward-backward)/area
log_weight = (gammaln(sites+1)-gammaln(forward+1)-gammaln(backward+1)
              - gammaln(sites-forward-backward+1)
              - (area*(A*net**2/2-drive*net)+t*(forward+backward))/thermal)
weight = np.exp(log_weight-log_weight.max())
x_enumerated = np.sum(weight*net)/np.sum(weight)
assert abs(x_enumerated/x_thermal-1) < 0.01

# Minimum lateral distance weakens repulsion between randomly placed ion pairs.
minimum_distance = 1/np.sqrt(sigma_S)
pair_integral = quad(
    lambda r: gap**2/(np.sqrt(r*r+gap*gap)*(np.sqrt(r*r+gap*gap)+r)),
    minimum_distance, np.inf)[0]
pair_formula = np.hypot(minimum_distance, gap)-minimum_distance
assert np.isclose(pair_integral, pair_formula, rtol=1e-6)
repulsion_factor = pair_formula/gap
x_excluded = (drive-t)/(4*K+2*B+4*np.pi*e2*Z**2*ell*repulsion_factor)

# Thermal interior defects and their small-potential screening length.
oxygen_H = oxygen_density(*oxides["HfO2"][:3])
defects = oxygen_H*np.exp(-F_inner/thermal)
debye = np.sqrt(eps_H*thermal/(8*np.pi*e2*Z**2*defects))
phi0 = 0.01*thermal


def screening_field(phi):
    return np.sqrt(16*np.pi*e2*defects*thermal/eps_H
                   * (np.cosh(Z*phi/thermal)-1))


decay_distance = quad(lambda p: 1/screening_field(p), phi0/np.e, phi0)[0]
assert abs(decay_distance/debye-1) < 0.001
assert debye > 10*film_nm
F_screen = thermal*np.log(
    8*np.pi*e2*Z**2*oxygen_H*film_nm**2/(eps_H*thermal))

# Other changes use stated alternative inputs for the same HfO2 example.
ell_fast = dielectric_length(4.0, 2.1)
V_fast = voltage(transfer(delta, ell_fast), ell_fast)
V_single = voltage(transfer(delta, ell, charge=1), ell, charge=1)
sigma_light = oxygen_density(9.0, oxides["HfO2"][1], 2)**(2/3)
V_light = voltage(transfer(sigma_light-sigma_S, ell), ell)
operating_field = 0.5
bias_energy = Z*operating_field*eps_S*ell
V_bias_change = voltage(bias_energy/A, ell)
charge_shift = 4*np.pi*e2*Z*0.01*x*film_nm/eps_H
field_S = 4*np.pi*e2*Z*x/eps_S

print(f"Inputs: K={K:.2f} eV nm^2, B={B:.2f} eV nm^2, t={t:.2f} eV, Z={Z:.0f}")
print(f"Plane depths S,H: {depth_S:.2f}, {depth_H:.2f} nm; spacing {spacing:.2f} nm")
print(f"SiO2: rough density 2.2 g/cm^3, permittivity {eps_S:.1f}")
print(f"SiO2 oxygen areal density: {sigma_S:.3f} nm^-2")
for name, (sigma, mismatch, moved, step) in results.items():
    rho, _, _, eps = oxides[name]
    print(f"{name}: rough density {rho:.1f} g/cm^3, permittivity {eps:.1f}")
    print(f"  sigma={sigma:.3f}, Delta={mismatch:.3f}, x={moved:.4f} nm^-2; V={step:.3f} V")
print(f"HfO2 dielectric length ell: {ell:.5f} nm")
print(f"HfO2 misfit drive D: {drive:.3f} eV; net of t: {drive-t:.3f} eV")
print(f"HfO2 total stiffness A: {A:.3f} eV nm^2")
print(f"HfO2 electrostatic part of A: {A-4*K-2*B:.3f} eV nm^2")
print(f"HfO2 transfer: {x*1e14:.3e} cm^-2; fraction of Delta {x/delta:.3f}")
print(f"HfO2 charge on each side: {Z*x*const.e*1e20:.2f} uC/cm^2")
print(f"HfO2 voltage ceiling (D-t)/(Ze): {(drive-t)/Z:.3f} V")
print(f"HfO2 zero-transfer range of g: {drive-t:.3f} to {drive+t:.3f} eV")
print(f"HfO2 step with g=2.5 eV: {voltage(transfer(delta, ell, 2.5), ell):.3f} V")
print(f"Point-ion / sheet potential step: {point_step/sheet_step:.4f}")
for planes, step in free_steps.items():
    print(f"Free exchange, t=F=0, {planes} planes per side: V={step:.6f} V")
print(f"Free exchange, 20 planes, g=-0.5 eV: V={free_chain_step(20, -0.5):.4f} V")
print(f"Critical interior defect cost: {F_critical:.3f} eV")
print(f"Chain step at F=1.3, 0.7 times critical: {held_step:.3f}, {yield_step:.3f} V")
print(f"Anneal: {anneal_K:.0f} K; thermal energy {thermal:.4f} eV")
print(f"Thermal transfer, equation / enumeration: {x_thermal:.4f} / {x_enumerated:.4f} nm^-2")
print(f"Step frozen from anneal: {voltage(x_thermal, ell):.3f} V")
print(f"Ion exclusion: distance {minimum_distance:.3f} nm, repulsion factor {repulsion_factor:.3f}")
print(f"Step with ion exclusion: {voltage(x_excluded, ell):.3f} V")
print(f"Step with electronic permittivities 2.1 and 4.0: {V_fast:.3f} V")
print(f"Step with Z=1: {V_single:.3f} V")
print(f"Step with HfO2 density 9.0 g/cm^3: {V_light:.3f} V")
print(f"Local field in SiO2: {field_S*10:.2f} MV/cm; drop {field_S*depth_S:.3f} V")
print(f"Operating SiO2 field: {operating_field*10:.1f} MV/cm; ion energy {bias_energy:.3f} eV")
print(f"Step change if ions follow that field: {V_bias_change:.3f} V")
print(f"Flat-band shift from 1% uncompensated charge: {charge_shift*1000:.1f} mV")
print(f"HfO2 film: {film_nm:.1f} nm; chosen interior cost F={F_inner:.1f} eV")
print(f"Interior defects at anneal: {defects*1e21:.2e} cm^-3; Debye length {debye:.0f} nm")
print(f"F giving Debye length equal to film thickness: {F_screen:.3f} eV")
print("done: every assertion held")
```

Output:

```
Inputs: K=0.40 eV nm^2, B=0.50 eV nm^2, t=0.40 eV, Z=2
Plane depths S,H: 0.15, 0.15 nm; spacing 0.30 nm
SiO2: rough density 2.2 g/cm^3, permittivity 3.9
SiO2 oxygen areal density: 12.482 nm^-2
HfO2: rough density 9.7 g/cm^3, permittivity 20.0
  sigma=14.551, Delta=2.068, x=0.2117 nm^-2; V=0.352 V
Al2O3: rough density 3.6 g/cm^3, permittivity 9.0
  sigma=15.965, Delta=3.482, x=0.3620 nm^-2; V=0.722 V
Y2O3: rough density 5.0 g/cm^3, permittivity 12.0
  sigma=11.697, Delta=-0.786, x=-0.0363 nm^-2; V=-0.067 V
La2O3: rough density 6.5 g/cm^3, permittivity 25.0
  sigma=10.911, Delta=-1.571, x=-0.1473 nm^-2; V=-0.237 V
HfO2 dielectric length ell: 0.04596 nm
HfO2 misfit drive D: 1.655 eV; net of t: 1.255 eV
HfO2 total stiffness A: 5.927 eV nm^2
HfO2 electrostatic part of A: 3.327 eV nm^2
HfO2 transfer: 2.117e+13 cm^-2; fraction of Delta 0.102
HfO2 charge on each side: 6.78 uC/cm^2
HfO2 voltage ceiling (D-t)/(Ze): 0.627 V
HfO2 zero-transfer range of g: 1.255 to 2.055 eV
HfO2 step with g=2.5 eV: -0.125 V
Point-ion / sheet potential step: 0.9949
Free exchange, t=F=0, 1 planes per side: V=0.464358 V
Free exchange, t=F=0, 2 planes per side: V=0.068375 V
Free exchange, t=F=0, 3 planes per side: V=0.014414 V
Free exchange, t=F=0, 20 planes per side: V=0.000000 V
Free exchange, 20 planes, g=-0.5 eV: V=0.2500 V
Critical interior defect cost: 0.352 eV
Chain step at F=1.3, 0.7 times critical: 0.352, 0.250 V
Anneal: 1000 K; thermal energy 0.0862 eV
Thermal transfer, equation / enumeration: 0.2650 / 0.2647 nm^-2
Step frozen from anneal: 0.441 V
Ion exclusion: distance 0.283 nm, repulsion factor 0.431
Step with ion exclusion: 0.517 V
Step with electronic permittivities 2.1 and 4.0: 0.472 V
Step with Z=1: 0.304 V
Step with HfO2 density 9.0 g/cm^3: 0.193 V
Local field in SiO2: 19.64 MV/cm; drop 0.295 V
Operating SiO2 field: 5.0 MV/cm; ion energy 0.179 eV
Step change if ions follow that field: 0.050 V
Flat-band shift from 1% uncompensated charge: 11.5 mV
HfO2 film: 3.0 nm; chosen interior cost F=2.0 eV
Interior defects at anneal: 4.62e+12 cm^-3; Debye length 1605 nm
F giving Debye length equal to film thickness: 0.917 eV
done: every assertion held
```
